# Why metal contacts deplete p-GaN:Mg according to its net acceptor density: verification in Python

```python
"""Depletion width under a metal on p-type GaN:Mg.

Result under test: when the band bending Vs is many kT/q, the quasi-static width is
    W = sqrt(2 eps (Vs - Vc) / (q (NA - ND))),
    Vc = (kT/q) (NA ln(1/f0) + p0) / (NA - ND),
so the width follows the net acceptor density although only the fraction f0 of the
acceptors is ionized in the neutral bulk.
NA, ND: active acceptor and compensating donor densities; p0: bulk hole density;
EA: acceptor binding energy; barrier: E_F - E_V at the metal; g: acceptor degeneracy.
The independent road is a finite-difference solution of Poisson's equation in which
the acceptor occupancy comes from the Fermi function.
SI units inside, energies in eV, potentials in V.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar = sc.e, sc.k, sc.hbar
g = 4.0
eps_r = 10.0
eps = eps_r * sc.epsilon_0
mass_ratio = 1.5
mass = mass_ratio * sc.m_e
barrier = 2.0
NM = 1e-9
CM3 = 1e6


class Contact:
    def __init__(self, NA=1e25, ND=3e23, EA=0.18, T=300.0, phi=barrier):
        self.NA, self.ND, self.EA, self.T = NA, ND, EA, T
        self.net = NA - ND
        self.VT = kB * T / q
        self.Nv = 2 * (mass * kB * T / (2 * np.pi * hbar**2)) ** 1.5
        self.fermi = 0.0

        def imbalance(level):
            holes, ionized = self.carriers(level)
            return (holes + ND - ionized) / NA

        # Fermi level above the valence band edge in the neutral bulk
        self.fermi = brentq(imbalance, 0.0, 1.5, xtol=1e-15, rtol=1e-14)
        self.p0, ionized = self.carriers(self.fermi)
        self.f0 = ionized / NA
        self.Vs = phi - self.fermi

    def carriers(self, level):
        """Hole and ionized-acceptor densities for a given local E_F - E_V."""
        holes = self.Nv * np.exp(-level / self.VT)
        ionized = self.NA / (1 + g * np.exp((self.EA - level) / self.VT))
        return holes, ionized

    def charge_and_slope(self, V, frozen):
        """Negative net charge density / q, and its derivative with bending."""
        holes, ionized = self.carriers(self.fermi + V)
        slope = holes / self.VT
        if frozen:
            ionized = np.full_like(V, self.f0 * self.NA)
        else:
            slope = slope + ionized * (1 - ionized / self.NA) / self.VT
        return ionized - self.ND - holes, slope

    def solve(self, Vs, frozen=False, cells=6000, length=300 * NM):
        """Newton solution of Poisson's equation; returns x, V(x), charge/area."""
        x = np.linspace(0, length, cells + 1)
        h = x[1]
        k = h * h * q / eps
        start_density = self.p0 if frozen else self.net
        start_width = np.sqrt(2 * eps * Vs / (q * start_density))
        V = Vs * np.clip(1 - x / start_width, 0, None) ** 2
        V[-1] = 0.0

        def residual(trial):
            rho, slope = self.charge_and_slope(trial, frozen)
            res = trial[2:] - 2 * trial[1:-1] + trial[:-2] - k * rho[1:-1]
            return res, slope

        for _ in range(200):
            res, slope = residual(V)
            band = np.ones((3, cells - 1))
            band[1] = -2 - k * slope[1:-1]
            step = np.zeros_like(V)
            step[1:-1] = solve_banded((1, 1), band, -res)
            if np.max(np.abs(step)) < 1e-9:
                V = V + step
                rho, _ = self.charge_and_slope(V, frozen)
                total = h * (rho.sum() - 0.5 * (rho[0] + rho[-1]))
                return x, V, q * total
            t, size = 1.0, np.linalg.norm(res)
            while t > 1e-8:
                if np.linalg.norm(residual(V + t * step)[0]) < (1 - 1e-4 * t) * size:
                    break
                t /= 2
            V = V + t * step
        raise RuntimeError("Poisson solution did not converge")

    def slow_width(self, Vs, cells=6000):
        """eps / C with C = dQ/dVs, all charges following the signal."""
        d = 0.005
        upper = self.solve(Vs + d, cells=cells)[2]
        lower = self.solve(Vs - d, cells=cells)[2]
        return eps * 2 * d / (upper - lower)

    def fast_width(self, Vs):
        """eps / C when only free holes follow the signal."""
        x, V, _ = self.solve(Vs)
        h = x[1]
        holes, _ = self.carriers(self.fermi + V)
        band = np.ones((3, len(x) - 2))
        band[1] = -2 - h * h * q * holes[1:-1] / (eps * self.VT)
        rhs = np.zeros(len(x) - 2)
        rhs[0] = -1.0
        response = solve_banded((1, 1), band, rhs)
        return h / (1 - response[0])

    def integral_charge(self, Vs):
        """Charge per area from the closed first integral."""
        u = Vs / self.VT
        a = (1 - self.f0) / self.f0
        bracket = (self.NA * (u + np.log(self.f0) + np.log1p(a * np.exp(-u)))
                   - self.ND * u - self.p0 * (1 - np.exp(-u)))
        return np.sqrt(2 * eps * q * self.VT * bracket)

    def offset(self):
        return self.VT * (self.NA * np.log(1 / self.f0) + self.p0) / self.net

    def formula_width(self, Vs):
        return np.sqrt(2 * eps * (Vs - self.offset()) / (q * self.net))


c = Contact()
Vs, VT = c.Vs, c.VT

# First integral against the numerical solution, weak to strong bending
worst = 0.0
for bend in (0.03, 0.1, 0.5, Vs, Vs + 0.5):
    worst = max(worst, abs(c.solve(bend)[2] / c.integral_charge(bend) - 1))
assert worst < 2e-4

# Width from the definition C = dQ/dV against the formula, with mesh test
W = c.slow_width(Vs)
W_coarse = c.slow_width(Vs, cells=3000)
W_formula = c.formula_width(Vs)
assert abs(W / W_formula - 1) < 5e-4
assert abs(W_coarse / W - 1) < 1e-3

# The bulk fraction nearly cancels: barrier counted from the acceptor level
simple_bending = barrier - c.EA - VT * np.log(g)
W_simple = np.sqrt(2 * eps * simple_bending / (q * c.net))
assert abs(W_simple / W - 1) < 3e-3

# Ionization profile and the bending at half ionization
x, V, Q = c.solve(Vs)
fraction = c.carriers(c.fermi + V)[1] / c.NA
x_half = np.interp(0.5, fraction[::-1], x[::-1])
x_90 = np.interp(0.9, fraction[::-1], x[::-1])
V_half = np.interp(x_half, x, V)
V_half_formula = VT * np.log((1 - c.f0) / c.f0)
assert abs(V_half - V_half_formula) < 2e-4
field = Q / eps

# Counterfactual: occupancy held at its bulk value everywhere
W_frozen = c.solve(Vs, frozen=True)[2] / (q * c.p0)
W_frozen_formula = np.sqrt(2 * eps * (Vs - VT) / (q * c.p0))
assert abs(W_frozen / W_frozen_formula - 1) < 1e-3
assert W_frozen > 4 * W

# Slow and fast capacitance at two biases, and the densities they report
reverse = 0.5
W_rev = c.slow_width(Vs + reverse)
F0, F1 = c.fast_width(Vs), c.fast_width(Vs + reverse)
edge0, edge1 = F0 - W, F1 - W_rev
assert edge0 > 0 and abs(edge1 - edge0) < 2e-3 * W
N_slow = 2 * eps * reverse / (q * (W_rev**2 - W**2))
N_fast = 2 * eps * reverse / (q * (F1**2 - F0**2))
assert abs(N_slow / c.net - 1) < 2e-3
assert N_fast < N_slow

# Change the bulk ionization at fixed density: the width hardly moves
shallow, deep = Contact(EA=0.14), Contact(EA=0.22)
W_shallow, W_deep = shallow.slow_width(shallow.Vs), deep.slow_width(deep.Vs)
assert shallow.p0 / deep.p0 > 5 and abs(W_shallow / W_deep - 1) < 0.03
hot = Contact(T=450.0)
W_hot = hot.slow_width(hot.Vs)
assert hot.f0 / c.f0 > 2 and abs(W_hot / W - 1) < 0.02

# Change the density at fixed compensation ratio: inverse square root
light = Contact(NA=1e24, ND=3e22)
W_light = light.slow_width(light.Vs)
exponent = np.log(W / W_light) / np.log(c.NA / light.NA)
ionized_ratio = c.f0 * c.NA / (light.f0 * light.NA)
assert abs(exponent + 0.5) < 2e-3

# Low barrier: the voltage offset is no longer small
low = Contact(phi=0.4)
W_low = low.slow_width(low.Vs)
W_low_full = np.sqrt(2 * eps * low.Vs / (q * low.net))
assert abs(W_low / low.formula_width(low.Vs) - 1) < 1e-2

# Sizes of neglected effects
W_full = np.sqrt(2 * eps * Vs / (q * c.net))
assert Q < q * c.net * W_full
number = c.net * W**3
width_scatter = 0.5 / np.sqrt(number)
eta = -c.fermi / VT
fd = quad(lambda t: np.sqrt(t) / (1 + np.exp(t - eta)), 0, 60)[0] * 2 / np.sqrt(np.pi)
degeneracy_error = np.exp(eta) / fd - 1

E00 = 0.5 * hbar * np.sqrt(c.net / (mass * eps))
# WKB exponent of a parabolic barrier of height simple_bending
action = quad(lambda s: np.sqrt(2 * mass * q * simple_bending) * (1 - s), 0, 1)[0]
wkb_exponent = 2 * action * W_simple / hbar
assert abs(wkb_exponent / (simple_bending / E00) - 1) < 1e-6

image = np.sqrt(q * field / (4 * np.pi * eps))
search = minimize_scalar(
    lambda d: field * d * NM + q / (16 * np.pi * eps * d * NM),
    bounds=(0.01, 5), method="bounded", options={"xatol": 1e-8})
assert abs(search.fun / image - 1) < 1e-5

critical = 3.3e8
bias_critical = eps * critical**2 / (2 * q * c.net) - (Vs - c.offset())
assert abs(c.solve(Vs + bias_critical)[2] / eps / critical - 1) < 5e-4

cross_section = 1e-19
speed = np.sqrt(8 * kB * c.T / (np.pi * mass))
emission = cross_section * speed * c.Nv * np.exp(-c.EA / VT) / g
capture_flow = cross_section * speed * c.p0 * c.f0
assert abs(emission * (1 - c.f0) / capture_flow - 1) < 1e-8
W_eps9 = W_formula * np.sqrt(9.0 / eps_r)

print(f"Inputs: NA = {c.NA/CM3:.2e}, ND = {c.ND/CM3:.2e} cm^-3")
print(f"Inputs: EA = {c.EA:.2f} eV, barrier = {barrier:.2f} eV, g = {g:.0f}")
print(f"Inputs: T = {c.T:.0f} K, eps_r = {eps_r:.1f}, hole mass = {mass_ratio:.1f} m_e")
print(f"Thermal voltage kT/q = {VT:.5f} V")
print(f"Valence-band density Nv = {c.Nv/CM3:.3e} cm^-3")
print(f"Bulk E_F - E_V = {c.fermi:.4f} eV")
print(f"Bulk hole density p0 = {c.p0/CM3:.3e} cm^-3")
print(f"Bulk ionized fraction f0 = {100*c.f0:.2f} %")
print(f"Bulk holes per acceptor = {100*c.p0/c.NA:.2f} %")
print(f"Band bending Vs = {Vs:.4f} V, offset Vc = {c.offset():.4f} V")
print(f"Vs - Vc = {Vs-c.offset():.4f} V")
print(f"(barrier - EA - kT ln g)/q = {simple_bending:.4f} V")
print(f"Largest error of first integral = {worst:.1e} (relative)")
print(f"Width, numerical dQ/dV = {W/NM:.3f} nm")
print(f"Width, formula = {W_formula/NM:.3f} nm")
print(f"Width, bulk-fraction-free formula = {W_simple/NM:.3f} nm")
print(f"Shift of width, mesh 0.10 to 0.05 nm = {(W-W_coarse)/NM:.1e} nm")
print(f"Bending at half ionization = {V_half:.4f} V (formula {V_half_formula:.4f} V)")
print(f"Depth of 90 % ionization = {x_90/NM:.2f} nm")
print(f"Depth of 50 % ionization = {x_half/NM:.2f} nm")
for depth in (5, 10, 15, 20, 30):
    print(f"Depth {depth} nm: V = {np.interp(depth*NM, x, V):.4f} V, "
          f"ionized = {100*np.interp(depth*NM, x, fraction):.2f} %")
print(f"Field at metal = {field*1e-8:.3f} MV/cm")
print(f"Width if occupancy stayed at bulk value = {W_frozen/NM:.1f} nm")
print(f"Ratio of that width to true width = {W_frozen/W:.2f}")
print(f"Slow width at {reverse:.1f} V reverse bias = {W_rev/NM:.3f} nm")
print(f"Fast widths at 0 and {reverse:.1f} V = {F0/NM:.3f}, {F1/NM:.3f} nm")
print(f"Edge length at 0 and {reverse:.1f} V = {edge0/NM:.3f}, {edge1/NM:.3f} nm")
print(f"Density from slow 1/C^2 slope = {N_slow/CM3:.3e} cm^-3")
print(f"Density from fast 1/C^2 slope = {N_fast/CM3:.3e} cm^-3")
for label, d, w in (("EA 0.14 eV", shallow, W_shallow), ("EA 0.22 eV", deep, W_deep),
                    ("T 450 K", hot, W_hot), ("NA 1e18 cm^-3", light, W_light)):
    print(f"{label}: f0 = {100*d.f0:.2f} %, p0 = {d.p0/CM3:.2e} cm^-3, "
          f"W = {w/NM:.3f} nm")
print(f"Exponent of W against NA, 1e18 to 1e19 cm^-3 = {exponent:.4f}")
print(f"Ratio of bulk ionized densities for that step = {ionized_ratio:.2f}")
print(f"Barrier 0.4 eV: Vs = {low.Vs:.4f} V, W = {W_low/NM:.3f} nm, "
      f"without Vc {W_low_full/NM:.3f} nm")
print(f"Upper bound of width, full ionization = {W_full/NM:.3f} nm")
print(f"Net acceptors in a cube of side W = {number:.1f}")
print(f"Rough estimate of random-placement scatter of local width = {100*width_scatter:.1f} %")
print(f"Mean acceptor spacing NA^(-1/3) = {c.NA**(-1/3)/NM:.2f} nm")
print(f"Boltzmann error of bulk hole density at fixed Fermi level = {100*degeneracy_error:.2f} %")
print(f"Tunnelling energy E00 = {1000*E00:.2f} meV, E00/kT = {E00/VT:.2f}")
print(f"Image-force lowering = {image:.3f} eV")
print(f"Width with eps_r = 9 = {W_eps9/NM:.3f} nm")
print(f"Reverse bias for field at metal of {critical*1e-8:.1f} MV/cm = "
      f"{bias_critical:.2f} V")
print(f"Emission rate for assumed {cross_section*1e4:.0e} cm^2 = {emission:.2e} 1/s")
print(f"Onset frequency of acceptor lag, zero-field emission = {emission/(2*np.pi)/1e6:.1f} MHz")
print("all assertions hold")
```

Running it gives:

```
Inputs: NA = 1.00e+19, ND = 3.00e+17 cm^-3
Inputs: EA = 0.18 eV, barrier = 2.00 eV, g = 4
Inputs: T = 300 K, eps_r = 10.0, hole mass = 1.5 m_e
Thermal voltage kT/q = 0.02585 V
Valence-band density Nv = 4.610e+19 cm^-3
Bulk E_F - E_V = 0.1400 eV
Bulk hole density p0 = 2.051e+17 cm^-3
Bulk ionized fraction f0 = 5.05 %
Bulk holes per acceptor = 2.05 %
Band bending Vs = 1.8600 V, offset Vc = 0.0801 V
Vs - Vc = 1.7799 V
(barrier - EA - kT ln g)/q = 1.7842 V
Largest error of first integral = 4.6e-05 (relative)
Width, numerical dQ/dV = 14.241 nm
Width, formula = 14.241 nm
Width, bulk-fraction-free formula = 14.258 nm
Shift of width, mesh 0.10 to 0.05 nm = -2.2e-05 nm
Bending at half ionization = 0.0758 V (formula 0.0758 V)
Depth of 90 % ionization = 11.78 nm
Depth of 50 % ionization = 13.55 nm
Depth 5 nm: V = 0.8296 V, ionized = 100.00 %
Depth 10 nm: V = 0.2380 V, ionized = 99.81 %
Depth 15 nm: V = 0.0507 V, ionized = 27.43 %
Depth 20 nm: V = 0.0152 V, ionized = 8.73 %
Depth 30 nm: V = 0.0016 V, ionized = 5.36 %
Field at metal = 2.500 MV/cm
Width if occupancy stayed at bulk value = 99.4 nm
Ratio of that width to true width = 6.98
Slow width at 0.5 V reverse bias = 16.118 nm
Fast widths at 0 and 0.5 V = 26.482, 28.358 nm
Edge length at 0 and 0.5 V = 12.241, 12.241 nm
Density from slow 1/C^2 slope = 9.700e+18 cm^-3
Density from fast 1/C^2 slope = 5.370e+18 cm^-3
EA 0.14 eV: f0 = 8.51 %, p0 = 5.51e+17 cm^-3, W = 14.394 nm
EA 0.22 eV: f0 = 3.62 %, p0 = 6.18e+16 cm^-3, W = 14.082 nm
T 450 K: f0 = 14.77 %, p0 = 1.18e+18 cm^-3, W = 14.133 nm
NA 1e18 cm^-3: f0 = 11.44 %, p0 = 8.44e+16 cm^-3, W = 44.998 nm
Exponent of W against NA, 1e18 to 1e19 cm^-3 = -0.4997
Ratio of bulk ionized densities for that step = 4.41
Barrier 0.4 eV: Vs = 0.2600 V, W = 4.531 nm, without Vc 5.443 nm
Upper bound of width, full ionization = 14.558 nm
Net acceptors in a cube of side W = 28.0
Rough estimate of random-placement scatter of local width = 9.4 %
Mean acceptor spacing NA^(-1/3) = 4.64 nm
Boltzmann error of bulk hole density at fixed Fermi level = 0.16 %
Tunnelling energy E00 = 14.93 meV, E00/kT = 0.58
Image-force lowering = 0.190 eV
Width with eps_r = 9 = 13.510 nm
Reverse bias for field at metal of 3.3 MV/cm = 1.32 V
Emission rate for assumed 1e-15 cm^2 = 9.58e+07 1/s
Onset frequency of acceptor lag, zero-field emission = 15.3 MHz
all assertions hold
```
